# Why the Energy of a Polar Molecular Crystal Depends on Sample Shape: verification in Python

```python
"""
Result under test: a large, uniformly polarised crystal of point dipoles has
    energy / volume = N * P^2 / (2 eps0) + (constant of the lattice),
where P is the polarisation and N the depolarisation factor along P:
1/3 for a sphere, 0 for a long needle along P, 1 for a thin slab normal to P.
For a cubic lattice the constant is -P^2 / (6 eps0).
Reduced energies below are energy/volume divided by P^2/(2 eps0).
A square block has width w, length L along P, and aspect h = L/w.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import rfftn, irfftn, next_fast_len
from scipy.integrate import quad
from scipy.optimize import minimize_scalar


def face_mean(h):
    """Mean inverse distance between points of two unit squares h apart."""
    def integrand(s):
        u = s * s                      # substitution softens the log at u = 0
        A = np.hypot(u, h)
        inner = np.arcsinh(1 / A) - (np.sqrt(1 + A * A) - A)
        return 4 * (1 - u) * inner * 2 * s
    return quad(integrand, 0, 1, epsabs=1e-12, epsrel=1e-11, limit=300)[0]


def block_factor(h):
    """Depolarisation factor of a square block from its two charged faces."""
    return (face_mean(0.0) - face_mean(h)) / (2 * np.pi * h)


def reduced_energy(mask, spacing, site_volume):
    """Explicit sum over all dipole pairs; FFT counts pairs per separation."""
    shape = [next_fast_len(2 * n, real=True) for n in mask.shape]
    counts = irfftn(np.abs(rfftn(mask.astype(float), shape)) ** 2, shape)
    axes = [np.fft.fftfreq(n, 1 / n) * s for n, s in zip(shape, spacing)]
    x, y, z = np.meshgrid(*axes, indexing="ij", sparse=True)
    r2 = x**2 + y**2 + z**2
    r2[0, 0, 0] = 1.0
    kernel = (1 - 3 * z**2 / r2) / r2**1.5
    kernel[0, 0, 0] = 0.0              # no self-interaction
    per_site = 0.5 * np.sum(counts * kernel) / mask.sum()
    return per_site * site_volume / (2 * np.pi)


def block_energy(width, length, fcc, c=1.0):
    """Block of an fcc lattice (half-edge grid) or a tetragonal lattice."""
    i, j, k = np.ogrid[:width, :width, :length]
    if fcc:
        return reduced_energy((i + j + k) % 2 == 0, (1, 1, 1), 2.0)
    mask = np.ones((width, width, length), dtype=bool)
    return reduced_energy(mask, (1, 1, c), c)


def ball_energy(radius, fcc, c=1.0):
    n, m = int(radius), int(radius / c)
    i, j, k = np.ogrid[-n:n + 1, -n:n + 1, -m:m + 1]
    mask = i**2 + j**2 + (c * k)**2 <= radius**2
    if fcc:
        return reduced_energy(mask & ((i + j + k) % 2 == 0), (1, 1, 1), 2.0)
    return reduced_energy(mask, (1, 1, c), c)


# --- Face-charge formula: cube and the two limits ---
cube_N = block_factor(1.0)
assert abs(cube_N - 1 / 3) < 1e-7
assert 0 < 1 - block_factor(1e-3) < 0.01
assert 0 < block_factor(1e3) < 0.001
end_coeff = face_mean(0.0) / (2 * np.pi)
assert abs(block_factor(100.0) * 100 / end_coeff - 1) < 0.01

# --- fcc crystal: full pair sums; surface layers err as 1/size, so the
#     sums at two sizes of equal shape are extrapolated to infinite size ---
rod_small, rod_big = block_energy(10, 80, True), block_energy(20, 160, True)
slab_small, slab_big = block_energy(80, 10, True), block_energy(160, 20, True)
rod_sum = 2 * rod_big - rod_small
slab_sum = 2 * slab_big - slab_small
rod_N, slab_N = block_factor(8.0), block_factor(1 / 8)
ball_sum = ball_energy(30, True)
assert abs(rod_sum - (rod_N - 1 / 3)) < 0.006
assert abs(slab_sum - (slab_N - 1 / 3)) < 0.006
assert abs(ball_sum) < 1e-6
assert abs(slab_big - slab_small) < 0.02   # shape term survives doubling

# --- Tetragonal crystal: one lattice constant must serve all shapes ---
c_ratio = 1.3
tet_rod = 2 * block_energy(20, 120, False, c_ratio) \
    - block_energy(10, 60, False, c_ratio)
tet_slab = 2 * block_energy(160, 16, False, c_ratio) \
    - block_energy(80, 8, False, c_ratio)
tet_const_rod = tet_rod - block_factor(60 * c_ratio / 10)
tet_const_slab = tet_slab - block_factor(8 * c_ratio / 80)
# a ball has a stepped surface: its error is of order 1/radius
tet_const_ball = ball_energy(30, False, c_ratio) - 1 / 3
assert abs(tet_const_rod - tet_const_slab) < 0.01
assert abs(tet_const_ball - tet_const_slab) < 0.02
assert abs(tet_const_slab + 1 / 3) > 0.1   # truly differs from cubic

# --- Which dipoles make the shape term? Central site of an fcc plate ---
i, j, k = np.meshgrid(np.arange(-80, 81), np.arange(-80, 81),
                      np.arange(-10, 11), indexing="ij", sparse=True)
r2 = (i**2 + j**2 + k**2).astype(float)
sites = ((i + j + k) % 2 == 0) & (r2 > 0)
r2[r2 == 0] = 1.0
field = np.where(sites, (3 * k**2 / r2 - 1) / r2**1.5, 0) * 2 / (4 * np.pi)
near_field = field[r2 <= 100].sum()        # complete ball inside the plate
far_field = field[r2 > 100].sum()
half_w, half_t = 80.5, 10.5
solid_angle = 4 * np.arctan(half_w**2 / (
    half_t * np.sqrt(2 * half_w**2 + half_t**2)))
centre_N = 2 * solid_angle / (4 * np.pi)
assert abs(near_field) < 1e-10
assert abs(far_field - (1 / 3 - centre_N)) < 0.005


# --- Sphere: field of the surface charge P cos(theta), by quadrature ---
def sphere_field(point):
    mu, weight = np.polynomial.legendre.leggauss(100)
    phi = np.arange(100) * 2 * np.pi / 100
    mu, phi = mu[:, None], phi[None, :]
    s = np.sqrt(1 - mu**2)
    d = np.array([point[0] - s * np.cos(phi), point[1] - s * np.sin(phi),
                  point[2] - mu + 0 * phi])
    charge = weight[:, None] * mu * 2 * np.pi / 100
    return np.sum(charge * d / np.sum(d**2, axis=0)**1.5,
                  axis=(1, 2)) / (4 * np.pi)


for inside_point in ([0, 0, 0], [0.3, 0, 0.4], [0.1, -0.5, 0.2]):
    assert np.allclose(sphere_field(inside_point), [0, 0, -1 / 3], atol=1e-8)
sphere_N = -sphere_field([0.3, 0, 0.4])[2]


def outer_density(r):
    """Integral of E^2 over the sphere of radius r outside the sample."""
    mu, weight = np.polynomial.legendre.leggauss(8)
    squares = [np.sum(sphere_field([r * np.sqrt(1 - m * m), 0, r * m])**2)
               for m in mu]
    return 2 * np.pi * r**2 * np.dot(weight, squares)


# E^2 r^2 falls as r^-4 outside: take its strength at r = 2, check at r = 3
strength = outer_density(2.0) * 2.0**4
assert abs(outer_density(3.0) * 3.0**4 / strength - 1) < 1e-6
outside_part = strength / 3 / (4 * np.pi / 3)
inside_part = sphere_N**2
assert abs(inside_part + outside_part - sphere_N) < 1e-6

# --- Worked example: round model parameters ---
debye = 1e-21 / const.c
edge_nm, dipole_D, full_dipole_D = 0.57, 0.02, 0.16
alpha_A3, gap_eV, breakdown_MVcm, temp_K = 3.0, 7.0, 3.0, 50.0
thick_nm, width_nm = 10.0, 1000.0
v = (edge_nm * 1e-9)**3 / 4
p = dipole_D * debye
P = p / v
unit_field = P / const.epsilon_0
unit_density = P**2 / (2 * const.epsilon_0)
unit_meV = unit_density * v / const.e * 1e3
factors = {"sphere": 1 / 3, "needle": 0.0, "slab": 1.0}

# --- Polarisable molecules: minimise the energy, compare with formula ---
chi = 4 * np.pi * alpha_A3 * 1e-30 / v
screened = {}
for name, N in factors.items():
    kk = N - 1 / 3
    best = minimize_scalar(lambda x: kk * x * x + (x - 1)**2 / chi)
    assert abs(best.x - 1 / (1 + chi * kk)) < 1e-6
    assert abs(best.fun - kk / (1 + chi * kk)) < 1e-9
    screened[name] = (best.x, best.fun)
gap_ratio = screened["slab"][1] - screened["needle"][1]

# --- Sizes of neglected effects ---
volume = thick_nm * width_nm**2 * 1e-27
total_eV = unit_density * volume / const.e
drop_V = unit_field * thick_nm * 1e-9
limit_nm = gap_eV / unit_field * 1e9
wkb = 4 * np.sqrt(2 * const.m_e) * (gap_eV * const.e)**1.5 / (
    3 * const.hbar * const.e * unit_field)
order = dipole_D / full_dipole_D
kT_meV = const.k * temp_K / const.e * 1e3
entropy_meV = kT_meV * ((1 + order) / 2 * np.log(1 + order)
                        + (1 - order) / 2 * np.log(1 - order))

print("TESTS (reduced energy = energy density / (P^2/(2 eps0)))")
print(f"cube N from face charges: {cube_N:.6f}")
print(f"mean inverse distance in unit square F(0): {face_mean(0.0):.4f}")
print(f"needle end coefficient F(0)/(2 pi): {end_coeff:.4f}")
print(f"fcc rod, L/w=8: N {rod_N:.4f}, N-1/3 {rod_N - 1/3:.4f}")
print(f"  pair sums, w=10 and 20 layers: {rod_small:.4f}, {rod_big:.4f}")
print(f"  extrapolated pair sum: {rod_sum:.4f}")
print(f"fcc plate, L/w=1/8: N {slab_N:.4f}, N-1/3 {slab_N - 1/3:.4f}")
print(f"  pair sums, 10 and 20 layers: {slab_small:.4f}, {slab_big:.4f}")
print(f"  extrapolated pair sum: {slab_sum:.4f}")
print(f"fcc ball, pair sum: {abs(ball_sum):.4f}")
print(f"tetragonal c/a: {c_ratio}; lattice constant term from")
print(f"  rod {tet_const_rod:.4f}, plate {tet_const_slab:.4f}, "
      f"ball {tet_const_ball:.4f}")
print("fcc plate 21 layers thick, 161 wide, field at centre (P/eps0):")
print(f"  from dipoles within 10 layers: {abs(near_field):.4f}")
print(f"  from dipoles beyond: {far_field:.4f}")
print(f"  continuum 1/3-N at centre: {1/3 - centre_N:.4f}")
print(f"sphere N from surface charge: {sphere_N:.6f}")
print(f"  field energy inside {inside_part:.4f}, outside {outside_part:.4f}")
print("EXAMPLE")
print(f"fcc edge: {edge_nm} nm; mean dipole: {dipole_D} D")
print(f"volume per molecule: {v * 1e27:.5f} nm^3")
print(f"polarisation P: {P * 100:.4f} uC/cm2")
print(f"P/eps0: {unit_field / 1e8:.3f} MV/cm")
print(f"P^2/(2 eps0): {unit_density / 1e6:.4f} J/cm3")
for name, N in factors.items():
    print(f"{name}: N {N:.4f}, |E| {N * unit_field / 1e8:.3f} MV/cm")
    print(f"  depolarisation energy: {N * unit_density / 1e6:.4f} J/cm3, "
          f"{N * unit_meV:.5f} meV/molecule")
    print(f"  point-dipole energy: {(N - 1/3) * unit_meV:.5f} meV/molecule")
print(f"sample: {thick_nm:.0f} nm thick, {width_nm:.0f} nm wide")
print(f"slab minus needle (ideal N), this volume: {total_eV:.0f} eV")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"polarisability volume: {alpha_A3} A^3; chi: {chi:.4f}")
for name in factors:
    print(f"  {name}: P/P0 {screened[name][0]:.4f}, "
          f"reduced energy {screened[name][1]:.4f}")
print(f"  slab-needle difference, polarisable/rigid: {gap_ratio:.4f}")
print(f"  slab field with polarisability: "
      f"{screened['slab'][0] * unit_field / 1e8:.3f} MV/cm")
print(f"breakdown field assumed: {breakdown_MVcm} MV/cm; "
      f"rigid slab/breakdown: {unit_field / 1e8 / breakdown_MVcm:.3f}")
print(f"voltage across rigid slab: {drop_V:.3f} V; gap assumed: {gap_eV} eV")
print(f"thickness where rigid-slab drop equals gap: {limit_nm:.1f} nm")
print(f"tunnelling exponent (thick rigid slab, triangular barrier, free mass): {wkb:.0f}")
print(f"temperature: {temp_K:.0f} K; kT: {kT_meV:.3f} meV")
print(f"full dipole assumed: {full_dipole_D} D; net order if all axes lie along P: {order:.3f}")
print(f"entropy cost of net order: {entropy_meV:.5f} meV/molecule")
print(f"N of block {width_nm:.0f} x {width_nm:.0f} x {thick_nm:.0f} nm: "
      f"{block_factor(thick_nm / width_nm):.4f}")
print(f"N of needle with L/w=100: {block_factor(100.0):.5f}")
print("success")
```

Running it gives:

```
TESTS (reduced energy = energy density / (P^2/(2 eps0)))
cube N from face charges: 0.333333
mean inverse distance in unit square F(0): 2.9732
needle end coefficient F(0)/(2 pi): 0.4732
fcc rod, L/w=8: N 0.0567, N-1/3 -0.2767
  pair sums, w=10 and 20 layers: -0.2624, -0.2697
  extrapolated pair sum: -0.2770
fcc plate, L/w=1/8: N 0.7734, N-1/3 0.4401
  pair sums, 10 and 20 layers: 0.4264, 0.4333
  extrapolated pair sum: 0.4402
fcc ball, pair sum: 0.0000
tetragonal c/a: 1.3; lattice constant term from
  rod -0.0751, plate -0.0750, ball -0.0805
fcc plate 21 layers thick, 161 wide, field at centre (P/eps0):
  from dipoles within 10 layers: 0.0000
  from dipoles beyond: -0.5501
  continuum 1/3-N at centre: -0.5501
sphere N from surface charge: 0.333333
  field energy inside 0.1111, outside 0.2222
EXAMPLE
fcc edge: 0.57 nm; mean dipole: 0.02 D
volume per molecule: 0.04630 nm^3
polarisation P: 0.1441 uC/cm2
P/eps0: 1.627 MV/cm
P^2/(2 eps0): 0.1172 J/cm3
sphere: N 0.3333, |E| 0.542 MV/cm
  depolarisation energy: 0.0391 J/cm3, 0.01129 meV/molecule
  point-dipole energy: 0.00000 meV/molecule
needle: N 0.0000, |E| 0.000 MV/cm
  depolarisation energy: 0.0000 J/cm3, 0.00000 meV/molecule
  point-dipole energy: -0.01129 meV/molecule
slab: N 1.0000, |E| 1.627 MV/cm
  depolarisation energy: 0.1172 J/cm3, 0.03388 meV/molecule
  point-dipole energy: 0.02259 meV/molecule
sample: 10 nm thick, 1000 nm wide
slab minus needle (ideal N), this volume: 7318 eV
NEGLECTED EFFECTS (rough inputs)
polarisability volume: 3.0 A^3; chi: 0.8143
  sphere: P/P0 1.0000, reduced energy 0.0000
  needle: P/P0 1.3725, reduced energy -0.4575
  slab: P/P0 0.6482, reduced energy 0.4321
  slab-needle difference, polarisable/rigid: 0.8896
  slab field with polarisability: 1.055 MV/cm
breakdown field assumed: 3.0 MV/cm; rigid slab/breakdown: 0.542
voltage across rigid slab: 1.627 V; gap assumed: 7.0 eV
thickness where rigid-slab drop equals gap: 43.0 nm
tunnelling exponent (thick rigid slab, triangular barrier, free mass): 777
temperature: 50 K; kT: 4.309 meV
full dipole assumed: 0.16 D; net order if all axes lie along P: 0.125
entropy cost of net order: 0.03375 meV/molecule
N of block 1000 x 1000 x 10 nm: 0.9660
N of needle with L/w=100: 0.00472
success
```
